\section*{Inferring a tunnelling barrier height from logarithmic oxide growth}

\section*{Question}

I have thickness data for a thin oxide film on a metal. At late times the film gains 0.30 nm whenever the elapsed time increases tenfold. I was told to treat the growth as limited by electron tunnelling through a rectangular barrier, with the free-electron mass and no distortion by the field, and to extract the barrier height.

I know that the tunnelling probability falls exponentially with thickness, but I do not see how a slope against $\log t$ becomes an energy when I know neither the attempt rate nor the initial thickness. I am also unsure whether the answer is a real property of the oxide, since such films can carry a voltage of order one volt. What is the height, and how far can I trust it?

\section*{Answer}

The attempt rate and the initial thickness drop out at late times, so the slope fixes the decay constant of the wavefunction, and the assumed mass turns that into an energy. Whether tunnelling really limits the growth is a separate question, which the slope alone cannot answer.

\subsection*{From the barrier to the growth law}

Let $X$ be the film thickness and $\phi$ the barrier height above the metal's Fermi level. For an electron at that level, moving normal to the film,
\begin{equation}
\kappa=\frac{\sqrt{2m\phi}}{\hbar}.
\end{equation}
Take the same wavenumber $k$ on both sides of the barrier. The wave is $e^{ikx}+re^{-ikx}$ before it, $Ae^{-\kappa x}+Be^{\kappa x}$ inside and $Ce^{ik(x-X)}$ beyond it. Continuity of the wave and its derivative at $x=X$ gives
\begin{equation}
A=\frac C2\Big(1-\frac{ik}{\kappa}\Big)e^{\kappa X},\qquad
B=\frac C2\Big(1+\frac{ik}{\kappa}\Big)e^{-\kappa X}.
\end{equation}
At $x=0$ the conditions are $1+r=A+B$ and $1-r=(i\kappa/k)(A-B)$. Adding them eliminates $r$:
\begin{equation}
2=A\Big(1+\frac{i\kappa}{k}\Big)+B\Big(1-\frac{i\kappa}{k}\Big).
\end{equation}
Since $|B/A|=e^{-2\kappa X}$, the $B$ term can be dropped for a thick barrier. Taking the squared modulus then gives
\begin{equation}
|C|^2\simeq\frac{16k^2\kappa^2}{(k^2+\kappa^2)^2}\,e^{-2\kappa X}.
\end{equation}
The factor in front does not depend on $X$. Absorb it, with the attempt rate and the oxide volume formed per electron, into a constant velocity $u$:
\begin{equation}
\frac{dX}{dt}=u\,e^{-2\kappa X}.
\end{equation}
Separate the variables and integrate from $X_0$ at $t=0$:
\begin{equation}
\frac{e^{2\kappa X}-e^{2\kappa X_0}}{2\kappa}=ut
\;\Rightarrow\;
X=\frac1{2\kappa}\ln\!\left(e^{2\kappa X_0}+2\kappa ut\right).
\end{equation}
The gain over one decade is therefore
\begin{equation}
X(10t)-X(t)=\frac1{2\kappa}
\ln\frac{e^{2\kappa X_0}+20\kappa ut}{e^{2\kappa X_0}+2\kappa ut}.
\end{equation}
When $2\kappa ut\gg e^{2\kappa X_0}$, the fraction tends to 10 and both unknowns disappear. Calling the late gain $s$,
\begin{equation}
s=\frac{\ln10}{2\kappa},\qquad
\phi=\frac{\hbar^2}{2m}\left(\frac{\ln10}{2s}\right)^2 .
\label{eq:height}
\end{equation}
At earlier times the fraction is below 10. Using such data in \eqref{eq:height} would make the barrier look too high.

\subsection*{The number}

For $s=0.30$ nm,
\begin{align}
\kappa&=\frac{2.3026}{2(0.30\ \mathrm{nm})}=3.838\ \mathrm{nm^{-1}},\\
\phi&=(0.03810\ \mathrm{eV\,nm^2})(3.838\ \mathrm{nm^{-1}})^2
=0.561\ \mathrm{eV}.
\end{align}
So the effective height is about 0.56 eV. As a test of the thick-barrier step, the four matching conditions were solved numerically without dropping $B$, and the growth law was integrated with the resulting transmission. With $\phi$ held fixed and incident kinetic energies of 2 and 5 eV, the growth was 0.3000 nm per decade in both cases.

Because $\phi\propto s^{-2}$, a small relative error in the slope counts twice. Slopes of 0.28 and 0.32 nm per decade give 0.644 and 0.493 eV. The slope also fixes only the product $m\phi$: with half the free-electron mass, the same data give 1.122 eV.

\subsection*{What a voltage across the film does}

Let the barrier rise linearly from $\phi_1$ at the metal to $\phi_2=\phi_1+V$ at the outer face, where $V$ is an energy of either sign and both heights are positive. In the semiclassical approximation the transmission is $e^{-S}$ up to a prefactor. With $\varphi=\phi_1+Vx/X$ and $dx=X\,d\varphi/V$,
\begin{equation}
S=\frac{2\sqrt{2m}}{\hbar}\int_0^X\!\sqrt{\varphi(x)}\,dx
=\frac{2\sqrt{2m}}{\hbar}\,X\,
\frac{2(\phi_2^{3/2}-\phi_1^{3/2})}{3V}.
\end{equation}
If the voltage stays fixed as the film grows, $S$ is still proportional to $X$. For electrons near the Fermi level the logarithmic law then survives, and a straight plot against $\log t$ does not show that the barrier is flat. The height inferred from the slope obeys
\begin{equation}
\sqrt{\phi_{\rm eff}}=\frac{2(\phi_2^{3/2}-\phi_1^{3/2})}{3V}.
\end{equation}
This is the average of $\sqrt\varphi$ across the film. Let $\bar\phi=(\phi_1+\phi_2)/2$. The deviation from $\bar\phi$ has mean square $V^2/12$, so expanding the square root to second order gives
\begin{equation}
\sqrt{\phi_{\rm eff}}\simeq\sqrt{\bar\phi}
\left(1-\frac{V^2}{96\bar\phi^2}\right)
\;\Rightarrow\;
\phi_{\rm eff}\simeq\bar\phi-\frac{V^2}{48\bar\phi}.
\end{equation}
The slope thus measures roughly the mean height, while for small $V$ the height at the metal is about $\phi_{\rm eff}-V/2$. Neglecting the field requires $|V|\ll2\phi_{\rm eff}$.

Holding the slope at 0.30 nm per decade, a rise of $+0.2$ eV requires 0.463 eV at the metal and 0.663 eV outside. A rise of $+1.0$ eV requires 0.101 and 1.101 eV. Reversing the sign of $V$ exchanges the two faces. A one-volt drop therefore puts the metal-side height at either 0.10 or 1.10 eV, depending on its sign.

A fixed field is a different case. The profile $\varphi(x)$ then stays put while the film extends it, so $dS/dX=2\kappa(X)$, evaluated at the outer face. The local slope follows the height there and drifts with thickness.

\subsection*{Is the electron supply a constant?}

The constant $u$ hides the sum over metal electrons. Let $\varepsilon$ be the depth of an electron's normal energy below the Fermi level. At zero temperature the occupied transverse states fill a disc of area $2\pi m\varepsilon/\hbar^2$ in wavevector space. With two spins and $v_x\,dk_x=dE_x/\hbar$, the one-way number flux is
\begin{equation}
J=\frac{2}{(2\pi)^3}\frac{2\pi m}{\hbar^3}\int_0^\infty\!
\varepsilon D\,d\varepsilon
=\frac{m}{2\pi^2\hbar^3}\int_0^\infty\!\varepsilon\,
e^{-a\sqrt{1+\varepsilon/\phi}}\,d\varepsilon,
\end{equation}
where $D$ is the semiclassical transmission and $a=2\kappa X$. The infinite limit is allowed because deep states hardly contribute. Put $\sqrt{1+\varepsilon/\phi}=1+w$, so that $\varepsilon=\phi(2w+w^2)$ and $d\varepsilon=2\phi(1+w)\,dw$. The integral becomes
\begin{equation}
2\phi^2e^{-a}\!\int_0^\infty\!(2w+3w^2+w^3)e^{-aw}dw
=\frac{4\phi^2}{a^2}e^{-a}\Big(1+\frac3a+\frac3{a^2}\Big).
\end{equation}
Since $a^2=8m\phi X^2/\hbar^2$,
\begin{equation}
J=\frac{\phi}{2\pi hX^2}\,e^{-a}\Big(1+\frac3a+\frac3{a^2}\Big).
\end{equation}
If each electron makes a volume $v$ of oxide, then $dX/dt=vJ$ and $t=\int dX/(vJ)$. The integrand rises steeply, so its upper end dominates and $d\ln t/dX\simeq-d\ln J/dX\simeq2\kappa+2/X$. The gain per decade is approximately
\begin{equation}
s\simeq\frac{\ln10}{2\kappa+2/X},
\end{equation}
which is smaller than \eqref{eq:height} assumes. At zero temperature the simple inversion therefore overestimates $\phi$.

To size this, an absolute scale is needed. Yttria occupies roughly 0.075 nm$^3$ per Y$_2$O$_3$ unit, and forming the unit transfers six electrons, so $v=0.075/6=0.0125$ nm$^3$. With $\phi=0.561$ eV and a temperature of 5 K, the film grows from 4.24 to 4.52 nm between $10^3$ and $10^4$ s, at 0.282 nm per decade. The estimate above, with $X=4.4$ nm, gives $2.303/(7.675+0.455)=0.283$ nm.

At 150 K, with the same barrier and time window, the slope is 0.286 nm per decade. The decay rate $-d\ln J/dX$ is the average of $2\kappa(E)$ over the transmitted electrons. Heating moves weight towards higher energies, where $\kappa(E)$ is smaller, and this offsets a little of the prefactor's effect. Refitting the barrier at 150 K to recover 0.30 nm per decade gives 0.514 eV, so the simple value is about 9\% above the refitted one. The third digit is not secure: the exact transmission for a Fermi energy of 5 eV gives 0.511 eV, and making $v$ a hundred times smaller or larger gives 0.50 or 0.53 eV.

\subsection*{Can electrons go over the barrier instead?}

At temperature $T$, the sum over transverse states replaces $\varepsilon$ by $k_BT\ln(1+e^{-E/k_BT})$, with $E$ the normal energy above the Fermi level. For $E\ge\phi\gg k_BT$ the logarithm is close to $e^{-E/k_BT}$. With unit transmission above the top,
\begin{equation}
J_{\rm over}=\frac{m}{2\pi^2\hbar^3}\int_\phi^\infty\!
k_BT\,e^{-E/k_BT}dE
=\frac{m(k_BT)^2}{2\pi^2\hbar^3}\,e^{-\phi/k_BT}.
\end{equation}
This flux does not fall with thickness. Compare the growth it could feed, $vJ_{\rm over}$, with the growth the logarithmic law requires at $10^4$ s:
\begin{equation}
\frac{dX}{dt}=\frac{s}{t\ln10}
=\frac{0.30\ \mathrm{nm}}{(10^4\ \mathrm s)(2.3026)}
=1.30\times10^{-5}\ \mathrm{nm/s}.
\end{equation}
At 150 K, $\phi/k_BT=43.4$ and emission could feed $3.0\times10^{-10}$ nm/s, which is negligible. At 300 K the exponent is 21.7 and emission could feed 3.2 nm/s, about $2\times10^5$ times the required rate. For this barrier, oxide volume and film age, the two are equal at 196 K. Unit transmission makes these emission rates upper bounds. For a Fermi energy of 5 eV, reflection at the sharp faces lowers the rate at 300 K about eightfold and moves the crossing to about 210 K, which leaves a large excess at room temperature.

So if your film grew at room temperature, a rectangular barrier of 0.56 eV cannot be what limits it in this model. Some other process may do so, the barrier may have another shape, or the electron may be lighter in the oxide. With half the free-electron mass the same slope gives a height of 1.122 eV, and emission over the top at 300 K could then feed only about $10^{-9}$ nm/s, far below the required rate. A higher rectangular barrier with the free-electron mass can also give 0.30 nm over a single decade at 300 K, while emission is taking over from tunnelling, but the gain then rises sharply in the next decade. Any rate law proportional to $e^{-X/\lambda}$ gives $s=\lambda\ln10$, whatever the origin of $\lambda$. The slope alone cannot identify tunnelling.

\subsection*{Beside a real metal}

Yttria enters this example only through the oxide volume formed per electron. The slope is not a measurement on yttrium, and 150 K is well below room temperature. The flat barrier is also a doubtful assumption if the film carries a voltage. One volt across the final 4.55 nm film at 150 K is a field of 2.2 MV/cm, and at fixed slope the simple inversion moves the metal-side height to 0.10 or 1.10 eV. With the electron supply at 150 K included, these become about 0.06 or 1.06 eV.

With face heights of 0.10 and 1.10 eV, such a tilt does not rescue the room-temperature case. The highest point is then 1.10 eV for either sign, which multiplies emission over the top at 300 K by $e^{-20.9}$ and brings it to about $3\times10^{-9}$ nm/s, below the required rate. But a tilted barrier is narrower higher up, so thermally excited electrons can tunnel through its upper part. Between the two face heights, the balance of fewer electrons against a thinner barrier is best at a depth
\begin{equation}
\left(\frac{\hbar|V|}{2\sqrt{2m}\,Xk_BT}\right)^2
\end{equation}
below the highest point. At 300 K and $X=4.55$ nm this is about 0.7 eV. Including these electrons gives about $4\times10^{-4}$ nm/s, nearly thirty times the required rate. The film would then gain about 0.6 nm between $10^3$ and $10^4$ s, not 0.30 nm. Raising both faces, to about 0.24 and 1.24 eV, does restore 0.30 nm over that decade at 300 K, but the gain is not steady: about 0.28 nm in the decade before, then 0.36 and 0.51 nm in the two after.

The supply estimate neglects return flow, and image attraction, traps, space charge and slow ion transport are left out. I would report your result as ``an effective height of 0.56 eV for a rectangular barrier and the free-electron mass'', and state the growth temperature beside it. The numerical output below lists most of the values used here.

\section*{Values computed for the example and the checks}
\begin{verbatim}
input growth per decade: 0.30 nm
hbar^2/(2 m_e): 0.03810 eV nm^2
ln 10: 2.3026
2 kappa: 7.675 1/nm
kappa: 3.838 1/nm
inferred barrier height: 0.561 eV
exact matching, electron energy 2 eV: 0.3000 nm per decade
exact matching, electron energy 5 eV: 0.3000 nm per decade
barrier if growth is 0.28 nm per decade: 0.644 eV
barrier if growth is 0.32 nm per decade: 0.493 eV
barrier if mass is 0.5 m_e: 1.122 eV
tilt -1.0 eV: metal side 1.101 eV, outer side 0.101 eV, mean 0.601 eV
tilt -0.2 eV: metal side 0.663 eV, outer side 0.463 eV, mean 0.563 eV
tilt +0.2 eV: metal side 0.463 eV, outer side 0.663 eV, mean 0.563 eV
tilt +1.0 eV: metal side 0.101 eV, outer side 1.101 eV, mean 0.601 eV
oxide volume per Y2O3 unit (rough): 0.075 nm^3
oxide volume per electron: 0.0125 nm^3
time window: 1000 to 10000 s
full supply, 5 K: X = 4.24 to 4.52 nm
full supply, 5 K: 0.282 nm per decade
full supply, 150 K: X = 4.26 to 4.55 nm
full supply, 150 K: 0.286 nm per decade
barrier refitted with full supply, 150 K: 0.514 eV
field of 0.2 V across final film: 0.44 MV/cm
field of 1.0 V across final film: 2.20 MV/cm
growth rate needed at 10000 s: 1.30e-05 nm/s
phi/kT at 150 K: 43.4
growth fed by emission at 150 K: 2.96e-10 nm/s
ratio to needed rate at 150 K: 2.3e-05
phi/kT at 300 K: 21.7
growth fed by emission at 300 K: 3.16e+00 nm/s
ratio to needed rate at 300 K: 2.4e+05
temperature where emission equals need: 196 K
\end{verbatim}
